# Does an electronegative adsorbate have to raise the work function?: verification in Python

```python
"""
Result under test: in two simple models, gaining electrons can go with a LOWER
work function: an attractive layer centred below the jellium edge, and a
negative point ion with a point polarizability.
(1) Weak attractive layer, electron energy -w(z), on one face of a metal:
      Delta phi = integral w(z) f(z) dz,
    f = 4 pi * electron density induced per unit outward force on electrons.
(2) Point ion of charge -q and polarizability alpha at height h over the image plane:
      mu = q h (2x - 1)/(1 - x),  x = alpha/(4 h^3),
    so in this model the outward dipole mu is positive for 2 h^3 < alpha < 4 h^3.
    The point description is defensible only for alpha < h^3, where mu stays
    negative, so the reversal is not established for an ion of finite size.
(3) A layer with N adatoms per area shifts the work function by -4 pi N mu.
Hartree atomic units inside; phi is the work function, z points outward.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, scf

EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
pi = np.pi

# ---------- self-consistent jellium slab ----------
rs, thickness, step = 3.0, 33.0, 0.25
edge = thickness / 2
npts = 220
z = (np.arange(npts) - (npts - 1) / 2) * step
n_bulk = 3 / (4 * pi * rs**3)
background = n_bulk * np.clip((edge - abs(z)) / step + 0.5, 0, 1)
n_electrons = background.sum() * step
coulomb = -2 * pi * abs(z[:, None] - z[None, :]) * step
kinetic = (np.diag(np.full(npts, 1 / step**2))
           - np.diag(np.full(npts - 1, 0.5 / step**2), 1)
           - np.diag(np.full(npts - 1, 0.5 / step**2), -1))


def xc(n):
    """LDA exchange with Wigner correlation: potential and its derivative."""
    n = np.maximum(n, 1e-15)
    r = (3 / (4 * pi * n))**(1 / 3)
    s = r + 7.8
    vx = -(3 * n / pi)**(1 / 3)
    vc = -0.44 / s - 0.44 * r / (3 * s**2)
    dvc_dr = 0.88 / (3 * s**2) + 0.88 * r / (3 * s**3)
    return vx + vc, vx / (3 * n) - dvc_dr * r / (3 * n)


def occupy(v):
    """Subbands, their areal occupations, Fermi energy and density."""
    e, psi = eigh(kinetic + np.diag(v))
    for count in range(1, npts):
        fermi = (pi * n_electrons + e[:count].sum()) / count
        if fermi <= e[count]:
            break
    weight = (fermi - e[:count]) / pi
    density = (psi[:, :count]**2 @ weight) / step
    return e, psi, weight, fermi, density


def residual(v, v_ext):
    state = occupy(v)
    n = state[4]
    return v_ext + coulomb @ (n - background) + xc(n)[0] - v, state


def solve_slab(v_ext, v_start):
    """Newton iteration with the independent-electron response matrix."""
    v = v_start.copy()
    res, state = residual(v, v_ext)
    for _ in range(80):
        if np.max(abs(res)) < 1e-10:
            break
        e, psi, weight, fermi, n = state
        count = len(weight)
        chi = np.zeros((npts, npts))
        for k in range(count):
            gap = e[k] - e
            gap[k] = 1.0
            coef = 1 / gap
            coef[k] = 0.0
            green = (psi * coef) @ psi.T
            chi += 2 * weight[k] * np.outer(psi[:, k], psi[:, k]) * green / step
        prob = psi[:, :count]**2
        chi += prob @ (prob.mean(axis=1)[:, None] - prob).T / (pi * step)
        jac = (coulomb + np.diag(xc(n)[1])) @ chi - np.eye(npts)
        move = -np.linalg.solve(jac, res)
        scale, old = 1.0, np.linalg.norm(res)
        while True:
            new_res, new_state = residual(v + scale * move, v_ext)
            if np.linalg.norm(new_res) < old or scale < 0.01:
                break
            scale /= 2
        v, res, state = v + scale * move, new_res, new_state
    assert np.max(abs(res)) < 1e-9, "slab not self-consistent"
    n = state[4]
    hartree = coulomb @ (n - background)
    return v, n, state[3], hartree


guess = -0.33 / (1 + np.exp((abs(z) - edge - 1.0) / 0.7))
v_clean, n_clean, fermi_clean, vh_clean = solve_slab(np.zeros(npts), guess)
phi_clean = vh_clean[-1] - fermi_clean
assert abs(vh_clean[-1] - vh_clean[0]) < 1e-7

force = 1e-4
n_plus = solve_slab(-force * z, v_clean)[1]
n_minus = solve_slab(force * z, v_clean)[1]
f = 4 * pi * (n_plus - n_minus) / (2 * force)
face_integral = f[z > 0].sum() * step
image_plane = (f * z).sum() * step / 2 - edge
assert abs(face_integral - 1) < 0.1
assert image_plane > 0

sigma, depth = 0.7, 0.03


def well(offset, strength):
    return strength * np.exp(-(z - edge - offset)**2 / (2 * sigma**2))


def predicted(offset, strength=depth):
    return (well(offset, strength) * f).sum() * step


def shift_and_density(offset, strength):
    _, n, _, vh = solve_slab(-well(offset, strength), v_clean)
    return vh[-1] - vh[0], n


offsets = np.arange(-6, 3.01, 0.25)
response = np.array([predicted(s) for s in offsets])
dip, peak = offsets[response.argmin()], offsets[response.argmax()]
assert response.min() < 0 < response.max() and dip < peak
crossing = brentq(predicted, dip, peak)

# reciprocity: weak wells against the response to a uniform field
weak = 1e-3
recip_error = 0.0
for s in (dip, 0.0, peak):
    direct = (shift_and_density(s, weak)[0] - shift_and_density(s, -weak)[0]) / 2
    recip_error = max(recip_error, abs(direct - predicted(s, weak))
                      / predicted(peak, weak))
assert recip_error < 0.01

scan = [(s, shift_and_density(s, depth)[0], predicted(s))
        for s in (-5.0, -4.0, -3.0, -2.0, -1.0, 0.0, 1.0, 2.0)]
dphi_dip, n_dip = shift_and_density(dip, depth)
dphi_peak, n_peak = shift_and_density(peak, depth)
assert dphi_dip < 0 < dphi_peak
change = n_dip - n_clean
w_dip = well(dip, depth)
weighted_gain = (w_dip * change).sum() / w_dip.sum()
local_gain = change[abs(z - edge - dip) <= sigma].sum() * step
assert weighted_gain > 0 and local_gain > 0
gain, loss = np.maximum(change, 0), np.maximum(-change, 0)
moved = gain.sum() * step
z_gain = (gain * z).sum() / gain.sum() - edge
z_loss = (loss * z).sum() / loss.sum() - edge
assert z_gain < z_loss
outside_change = change[z > edge].sum() * step

# ---------- polarizable ion above a conductor ----------
alpha, q, spacing = 40.0, 0.1, 10.0


def single_dipole(h):
    x = alpha / (4 * h**3)
    return q * h * (2 * x - 1) / (1 - x)


def core_shell_dipole(h):
    """Core and spring-bound shell, each with its explicit image charge."""
    core = 1e4
    shell = -(core + q)
    spring = shell**2 / alpha

    def total_force(d):
        field = -core / (2 * h + d)**2 - shell / (2 * h + 2 * d)**2
        return shell * field - spring * d
    d = brentq(total_force, -0.01, 0.01, xtol=1e-15)
    return -q * h + shell * d


for h in (2.5, 3.0):
    assert abs(core_shell_dipole(h) / single_dipole(h) - 1) < 5e-3
h_single = (alpha / 2)**(1 / 3)
h_core_shell = brentq(core_shell_dipole, 2.4, 3.2)
assert abs(h_core_shell - h_single) < 2e-3

cells = 300
ix, iy = np.meshgrid(np.arange(-cells, cells + 1), np.arange(-cells, cells + 1))
inside = ix**2 + iy**2 <= cells**2
lat_x, lat_y = ix[inside] * spacing, iy[inside] * spacing
R2 = lat_x**2 + lat_y**2
others = R2[R2 > 0]
tail = 2 * pi / (spacing**2 * cells * spacing)


def layer_fields(h):
    """Normal field at an adatom per unit q (A) and per unit p (B)."""
    r2 = others + 4 * h**2
    A = 1 / (4 * h**2) + (2 * h / r2**1.5).sum() + 2 * h * tail
    B = (1 / (4 * h**3) - (others**-1.5).sum()
         + ((8 * h**2 - others) / r2**2.5).sum() - 2 * tail)
    return A, B


def layer_dipole(h):
    A, B = layer_fields(h)
    p = alpha * q * A / (1 - alpha * B)
    return -q * h + p, p


g = 2 * pi / spacing * np.hypot(*np.meshgrid(np.arange(-15, 16), np.arange(-15, 16)))
rows = []
for h in (2.5, 3.0):
    A, B = layer_fields(h)
    A_reciprocal = 2 * pi / spacing**2 * np.exp(-2 * h * g).sum()
    assert abs(A / A_reciprocal - 1) < 1e-3
    mu, p = layer_dipole(h)
    # potential far outside, from every charge, dipole and image
    height = 3 * spacing
    side2 = (lat_x - 0.3 * spacing)**2 + (lat_y - 0.1 * spacing)**2
    up, down = height - h, height + h
    r_up, r_down = np.sqrt(side2 + up**2), np.sqrt(side2 + down**2)
    potential = (-q / r_up + q / r_down + p * up / r_up**3
                 + p * down / r_down**3).sum() + 2 * mu * height * tail
    dphi = -4 * pi * mu / spacing**2
    assert abs(-potential / dphi - 1) < 5e-3
    rows.append((h, A, B, p, mu, dphi, -potential))
assert rows[0][5] < 0 < rows[1][5]
h_layer = brentq(lambda h: layer_dipole(h)[0], 2.5, 3.0)


# ---------- polarizability of free halide ions ----------
def halide_polarizability(symbol):
    mol = gto.M(atom=symbol + " 0 0 0", charge=-1, basis="def2-tzvppd",
                ecp={"I": "def2-tzvp"} if symbol == "I" else {}, verbose=0)
    h0 = scf.hf.get_hcore(mol)
    z_int = mol.intor("int1e_r")[2]
    field, energies, dipoles, dm = 0.002, [], [], None
    for strength in (0.0, field, -field):
        mf = scf.RHF(mol)
        mf.conv_tol = 1e-12
        mf.get_hcore = lambda *args, s=strength: h0 + s * z_int
        energies.append(mf.kernel(dm0=dm))
        assert mf.converged
        dm = mf.make_rdm1()
        dipoles.append(-np.einsum("ij,ji", dm, z_int))
    from_dipole = (dipoles[1] - dipoles[2]) / (2 * field)
    from_energy = -(energies[1] + energies[2] - 2 * energies[0]) / field**2
    assert abs(from_dipole / from_energy - 1) < 0.02
    return from_dipole


alpha_F, alpha_I = halide_polarizability("F"), halide_polarizability("I")
assert alpha_I > alpha_F

print("JELLIUM SLAB (heights measured from the jellium edge)")
print(f"r_s = {rs:.1f} bohr, thickness = {thickness:.1f} bohr, grid step = {step} bohr")
print(f"clean work function = {phi_clean*EV:.3f} eV")
print(f"integral of f over one face = {face_integral:.4f}")
print(f"image plane height = {image_plane:.3f} bohr")
print(f"well depth = {depth} hartree = {depth*EV:.3f} eV, sigma = {sigma} bohr")
print(f"largest reciprocity error / peak shift = {recip_error:.1e}")
print("height (bohr), self-consistent shift (eV), linear formula (eV):")
for s, full, linear in scan:
    print(f"  {s:5.2f}  {full*EV:9.4f}  {linear*EV:9.4f}")
print(f"linear sign-change height = {crossing:.3f} bohr")
print(f"most negative linear response at height = {dip:.2f} bohr")
print(f"  self-consistent shift there = {dphi_dip*EV:.4f} eV")
print(f"  linear shift there = {predicted(dip)*EV:.4f} eV")
print(f"  electrons gained within sigma = {local_gain:.3e} per bohr^2")
print(f"  well-weighted density gain = {weighted_gain:.3e} per bohr^3")
print(f"  total electrons moved = {moved:.3e} per bohr^2")
print(f"  centroid of gain = {z_gain:.3f} bohr, of loss = {z_loss:.3f} bohr")
print(f"  electron change outside edge = {outside_change:.3e} per bohr^2")
print(f"most positive linear response at height = {peak:.2f} bohr")
print(f"  self-consistent shift there = {dphi_peak*EV:.4f} eV")
print("POLARIZABLE ION (heights measured from the image plane)")
print(f"alpha = {alpha:.1f} bohr^3, q = {q} e, layer spacing = {spacing:.1f} bohr")
print(f"single ion: reversal below h = {h_single:.4f} bohr = {h_single*BOHR:.4f} angstrom")
print(f"  same height from core-shell model = {h_core_shell:.4f} bohr")
print(f"  point model diverges at h = {(alpha/4)**(1/3):.4f} bohr")
for h in (2.5, 3.0):
    print(f"  h = {h} bohr: x = {alpha/(4*h**3):.4f}, mu = {single_dipole(h):.4f} e bohr,"
          f" core-shell {core_shell_dipole(h):.4f} e bohr")
for h, A, B, p, mu, dphi, direct in rows:
    print(f"layer, h = {h} bohr: A = {A:.5f} bohr^-2, B = {B:.5f} bohr^-3")
    print(f"  -q h = {-q*h:.4f}, p = {p:.4f}, mu = {mu:.4f} e bohr")
    print(f"  shift = {dphi*EV:.4f} eV, from explicit lattice sum = {direct*EV:.4f} eV")
print(f"layer: reversal below h = {h_layer:.4f} bohr")
print("FREE IONS, Hartree-Fock/def2-TZVPPD")
for name, value in (("fluoride", alpha_F), ("iodide", alpha_I)):
    print(f"{name}: alpha = {value:.2f} bohr^3, (alpha/2)^(1/3) = {(value/2)**(1/3):.3f} bohr")
print("done: every assertion held")
```

Printed output:

```
JELLIUM SLAB (heights measured from the jellium edge)
r_s = 3.0 bohr, thickness = 33.0 bohr, grid step = 0.25 bohr
clean work function = 3.522 eV
integral of f over one face = 1.0089
image plane height = 1.336 bohr
well depth = 0.03 hartree = 0.816 eV, sigma = 0.7 bohr
largest reciprocity error / peak shift = 7.5e-07
height (bohr), self-consistent shift (eV), linear formula (eV):
  -5.00     0.0150     0.0144
  -4.00    -0.0497    -0.0495
  -3.00    -0.0687    -0.0691
  -2.00     0.0498     0.0375
  -1.00     0.2464     0.2280
   0.00     0.3678     0.3568
   1.00     0.3553     0.3476
   2.00     0.2633     0.2535
linear sign-change height = -2.240 bohr
most negative linear response at height = -3.25 bohr
  self-consistent shift there = -0.0751 eV
  linear shift there = -0.0743 eV
  electrons gained within sigma = 7.430e-04 per bohr^2
  well-weighted density gain = 4.148e-04 per bohr^3
  total electrons moved = 1.075e-03 per bohr^2
  centroid of gain = -3.863 bohr, of loss = -3.659 bohr
  electron change outside edge = -2.254e-04 per bohr^2
most positive linear response at height = 0.50 bohr
  self-consistent shift there = 0.3763 eV
POLARIZABLE ION (heights measured from the image plane)
alpha = 40.0 bohr^3, q = 0.1 e, layer spacing = 10.0 bohr
single ion: reversal below h = 2.7144 bohr = 1.4364 angstrom
  same height from core-shell model = 2.7144 bohr
  point model diverges at h = 2.1544 bohr
  h = 2.5 bohr: x = 0.6400, mu = 0.1944 e bohr, core-shell 0.1945 e bohr
  h = 3.0 bohr: x = 0.3704, mu = -0.1235 e bohr, core-shell -0.1235 e bohr
layer, h = 2.5 bohr: A = 0.07765 bohr^-2, B = 0.00181 bohr^-3
  -q h = -0.2500, p = 0.3348, mu = 0.0848 e bohr
  shift = -0.2900 eV, from explicit lattice sum = -0.2900 eV
layer, h = 3.0 bohr: A = 0.07010 bohr^-2, B = -0.00397 bohr^-3
  -q h = -0.3000, p = 0.2420, mu = -0.0580 e bohr
  shift = 0.1983 eV, from explicit lattice sum = 0.1983 eV
layer: reversal below h = 2.7474 bohr
FREE IONS, Hartree-Fock/def2-TZVPPD
fluoride: alpha = 8.44 bohr^3, (alpha/2)^(1/3) = 1.616 bohr
iodide: alpha = 58.11 bohr^3, (alpha/2)^(1/3) = 3.074 bohr
done: every assertion held
```
